**Envelope matching at a mass step: correct and naive rules compared**

For the BenDaniel-Duke Hamiltonian without an interface delta term, $\psi$ and $\psi'/m$ are continuous, where $\psi$ is the envelope and $m$ the effective mass; the naive rule keeps $\psi'$ continuous instead. $R$ and $T$ are the reflected and transmitted fractions of the current, and $g$ is the strength of an optional delta term. For a single step, the program integrates the equation with a narrow smooth mass profile and asserts that $R$ and the slope ratio agree with the correct rule; the naive rule gives $R+T=1.889$ at $E=1$. It asserts that a real $g$ conserves current while changing $R$, and that the complex $g$ tried does not conserve it. For a half-well, it asserts that a grid calculation reproduces the correct energies, and that the naive states are orthogonal only with weight $m$. For a 1.5 nm oxide between silicon regions, finite elements confirm the transmission formula under both rules: $T=1.87\times10^{-9}$ (correct for the BenDaniel-Duke Hamiltonian) and $5.82\times10^{-9}$ (naive). The naive value is wrong for that Hamiltonian only: the Hermitian ordering $-(\hbar^2/2)\,m^{-1/2}(d^2/dz^2)\,m^{-1/2}+V$, whose envelope jumps at the step, conserves current and gives the same $T$ as the naive rule. Which ordering fits a real silicon-oxide interface is not shown here. Within the BenDaniel-Duke model, both rules satisfy $R+T=1$ outside the barrier, but the naive current inside the oxide is 1.84 times the outgoing one. The last lines of output give rough sizes of neglected effects and changed inputs, mostly through the decay exponent alone; several rival or exceed the factor between the two rules. The image-force figure uses the lowering at the middle of the oxide, where it is weakest, so it is a low estimate: the position-dependent image potential gives a much larger factor.

## Verification by program

```python
"""
Result under test: for the BenDaniel-Duke Hamiltonian
    H = -(hbar^2/2) d/dz (1/m(z)) d/dz + V(z)
with a step in m and V and no delta potential at the step, psi and psi'/m
are continuous. The naive rule (psi and psi' continuous) breaks the current
at one step that transmits, gives non-orthogonal bound states, and gives a
barrier transmission that is in general wrong for this H, even though
R + T = 1 outside a symmetric barrier.
Symbols: R, T reflected and transmitted flux fractions; k wavenumber;
kappa decay constant; m mass; g strength of an interface delta term.
Model checks use hbar = 1; the oxide example uses nm, eV and m0.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh_tridiagonal, solve_banded
from scipy.optimize import brentq


def show(label, value, unit="", fmt=".4f"):
    print(f"{label} = {value:{fmt}} {unit}".rstrip())


# ---------- single step, hbar = 1 ----------
M1, M2, V_STEP = 1.0, 0.5, 0.5


def step_wavenumbers(energy):
    return np.sqrt(2*M1*energy), np.sqrt(2*M2*(energy - V_STEP))


def match_step(energy, slope_factor, g=0.0):
    """Solve psi2 = psi1, psi2' = slope_factor*psi1' + M2*g*psi."""
    k1, k2 = step_wavenumbers(energy)
    matrix = np.array([[1, -1],
                       [1j*slope_factor*k1, 1j*k2 - M2*g]])
    r, t = np.linalg.solve(matrix, np.array([-1, 1j*slope_factor*k1]))
    return abs(r)**2, (k2/M2)/(k1/M1)*abs(t)**2


def smooth_step(energy, width):
    """Expanded Hamiltonian with smooth m and V; no matching rule used."""
    k1, k2 = step_wavenumbers(energy)

    def rhs(z, y):
        s = np.tanh(z/width)
        mass = M1 + (M2 - M1)*(1 + s)/2
        dmass = (M2 - M1)*(1 - s*s)/(2*width)
        pot = V_STEP*(1 + s)/2
        return [y[1], dmass/mass*y[1] + 2*mass*(pot - energy)*y[0]]

    sol = solve_ivp(rhs, (20*width, -20*width),
                    np.array([1.0 + 0j, 1j*k2]), method="DOP853",
                    rtol=1e-10, atol=1e-12, max_step=width/2)
    psi, slope = sol.y[:, -1]
    incoming = (psi + slope/(1j*k1))/2
    reflected = (psi - slope/(1j*k1))/2
    return (abs(reflected/incoming)**2,
            (k2/M2)/(k1/M1)/abs(incoming)**2, abs(slope/(1j*k2)))


print("Single step, units hbar = 1")
show("left mass", M1)
show("right mass", M2)
show("potential step", V_STEP)
for energy in (1.0, 2.0):
    k1, k2 = step_wavenumbers(energy)
    v1, v2 = k1/M1, k2/M2
    r_formula = ((v1 - v2)/(v1 + v2))**2
    r_smooth, t_smooth, slope_ratio = smooth_step(energy, 1e-5)
    r_good, t_good = match_step(energy, M2/M1)
    r_bad, t_bad = match_step(energy, 1.0)
    # finite profile width leaves errors of order k*width
    assert abs(r_smooth - r_formula) < 1e-4
    assert abs(r_smooth + t_smooth - 1) < 1e-6
    assert abs(slope_ratio - M1/M2) < 5e-3
    assert abs(r_good - r_formula) < 1e-12
    assert abs(r_good + t_good - 1) < 1e-12
    assert abs(r_smooth - r_bad) > 0.02
    sum_formula = 1 + (M1/M2 - 1)*4*k1*k2/(k1 + k2)**2
    assert abs(r_bad + t_bad - sum_formula) < 1e-12
    print(f"E={energy:.1f}: k1={k1:.4f} k2={k2:.4f} v1={v1:.4f} v2={v2:.4f}")
    print(f"  correct R={r_good:.4f} T={t_good:.4f}; "
          f"smooth-mass R={r_smooth:.4f}")
    print(f"  naive R={r_bad:.4f} T={t_bad:.4f} R+T={r_bad + t_bad:.4f}")
    show("  slope left/right, smooth mass", slope_ratio, fmt=".3f")

G_REAL = 2.0
r_delta, t_delta = match_step(1.0, M2/M1, G_REAL)
r_lossy, t_lossy = match_step(1.0, M2/M1, G_REAL + 1j)
assert abs(r_delta + t_delta - 1) < 1e-12
assert abs(r_delta - match_step(1.0, M2/M1)[0]) > 0.1
assert abs(r_lossy + t_lossy - 1) > 0.05
print(f"delta term g={G_REAL:.1f}, E=1: R={r_delta:.4f} "
      f"R+T={r_delta + t_delta:.4f}")
show("complex g=2+1i, E=1: R+T", r_lossy + t_lossy)

# ---------- bound states: hard wall at 0, step at 1, hbar = 1 ----------
M_IN, M_OUT, V_WELL = 1.0, 0.5, 16.0


def outer_decay(k):
    return np.sqrt(2*M_OUT*(V_WELL - k*k/(2*M_IN)))


def well_states(p_in, p_out):
    """Roots of continuity of p*psi' with psi continuous."""
    def mismatch(k):
        return p_in*k*np.cos(k) + p_out*outer_decay(k)*np.sin(k)
    k_top = np.sqrt(2*M_IN*V_WELL)*(1 - 1e-12)
    return [brentq(mismatch, np.pi/2, np.pi),
            brentq(mismatch, 3*np.pi/2, k_top)]


def inner_product(ka, kb, w_in=1.0, w_out=1.0):
    qa, qb = outer_decay(ka), outer_decay(kb)
    inside = quad(lambda z: np.sin(ka*z)*np.sin(kb*z), 0, 1)[0]
    outside = quad(lambda z: np.exp(-(qa + qb)*z), 0, np.inf)[0]
    return w_in*inside + w_out*np.sin(ka)*np.sin(kb)*outside


def overlap(ka, kb, w_in=1.0, w_out=1.0):
    norm = np.sqrt(inner_product(ka, ka, w_in, w_out)
                   * inner_product(kb, kb, w_in, w_out))
    return inner_product(ka, kb, w_in, w_out)/norm


good = well_states(1/M_IN, 1/M_OUT)
bad = well_states(1.0, 1.0)
e_good = np.array(good)**2/(2*M_IN)
e_bad = np.array(bad)**2/(2*M_IN)

# Energy-form discretization: only continuity of psi is put in.
cells_per_unit, length = 400, 9
spacing = 1/cells_per_unit
in_well = np.arange(length*cells_per_unit) < cells_per_unit
inv_mass = np.where(in_well, 1/M_IN, 1/M_OUT)
cell_pot = np.where(in_well, 0.0, V_WELL)
diagonal = ((inv_mass[:-1] + inv_mass[1:])/(2*spacing**2)
            + (cell_pot[:-1] + cell_pot[1:])/2)
e_grid = eigh_tridiagonal(diagonal, -inv_mass[1:-1]/(2*spacing**2),
                          eigvals_only=True, select="i",
                          select_range=(0, 1))
assert np.max(abs(e_grid - e_good)) < 3e-3   # second-order grid error
assert np.min(abs(e_grid - e_bad)) > 0.05
assert abs(overlap(*good)) < 1e-8
assert abs(overlap(*bad)) > 1e-2
assert abs(overlap(*bad, M_IN, M_OUT)) < 1e-8
ka, kb = bad
wronskian = np.sin(ka)*np.sin(kb)*(outer_decay(kb) - outer_decay(ka))
surface = 0.5*(1/M_OUT - 1/M_IN)*wronskian
assert abs((e_bad[0] - e_bad[1])*inner_product(ka, kb) - surface) < 1e-7

print("Half-well, hbar = 1, width 1, inner mass "
      f"{M_IN:.1f}, outer {M_OUT:.1f}, depth {V_WELL:.1f}")
print(f"correct energies = {e_good[0]:.4f}, {e_good[1]:.4f}")
print(f"grid energies = {e_grid[0]:.4f}, {e_grid[1]:.4f}")
print(f"naive energies = {e_bad[0]:.4f}, {e_bad[1]:.4f}")
show("naive states: ordinary overlap", overlap(*bad))
print("overlap below 1e-8: correct states; naive states with weight m")

# ---------- thin oxide between silicon regions: nm, eV, m0 ----------
KIN = const.hbar**2/(2*const.m_e*const.e)*1e18      # eV nm^2
M_SI, M_OX, BARRIER, THICK, E_Z = 0.92, 0.50, 3.1, 1.5, 0.10


def barrier_formula(energy, thickness, rule, m_si=M_SI):
    k = np.sqrt(m_si*energy/KIN)
    kappa = np.sqrt(M_OX*(BARRIER - energy)/KIN)
    rho = kappa/k
    if rule == "bdd":
        rho *= m_si/M_OX
    factor = ((1 + rho**2)/(2*rho))**2
    return 1/(1 + factor*np.sinh(kappa*thickness)**2)


def barrier_elements(energy, thickness, rule, h=0.001):
    """Finite elements for -(p psi')' + q psi = 0 with open leads.
    bdd: p = 1/m. naive: p = 1, i.e. the operator -(1/m) d2/dz2."""
    n_lead, n_ox = 200, round(thickness/h)
    oxide = np.zeros(2*n_lead + n_ox, dtype=bool)
    oxide[n_lead:n_lead + n_ox] = True
    mass = np.where(oxide, M_OX, M_SI)
    p = 1/mass if rule == "bdd" else np.ones(mass.size)
    q = (np.where(oxide, BARRIER, 0.0) - energy)/KIN
    if rule != "bdd":
        q = q*mass
    k = np.sqrt(M_SI*energy/KIN)
    bands = np.zeros((3, mass.size + 1), dtype=complex)
    bands[1, :-1] += p/h + q*h/3
    bands[1, 1:] += p/h + q*h/3
    bands[0, 1:] = bands[2, :-1] = -p/h + q*h/6
    bands[1, 0] -= 1j*k*p[0]
    bands[1, -1] -= 1j*k*p[-1]
    source = np.zeros(mass.size + 1, dtype=complex)
    source[0] = -2j*k*p[0]
    psi = solve_banded((1, 1), bands, source)
    refl, trans = abs(psi[0] - 1)**2, abs(psi[-1])**2
    j = n_lead + 3*n_ox//4
    flux_ox = np.imag(np.conj(psi[j])*psi[j + 1])/(h*mass[j])
    return refl, trans, flux_ox/(k*trans/M_SI)


flux_inside = {}
for rule, expected in (("bdd", 1.0), ("naive", M_SI/M_OX)):
    for thickness in (0.1, THICK):
        refl, trans, flux = barrier_elements(E_Z, thickness, rule)
        target = barrier_formula(E_Z, thickness, rule)
        assert abs(trans/target - 1) < 5e-4      # grid error, order h^2
        assert abs(refl + trans - 1) < 1e-9
        assert abs(flux/expected - 1) < 2e-3
    flux_inside[rule] = flux

half_good = barrier_elements(BARRIER/2, 0.3, "bdd")[1]
half_bad = barrier_elements(BARRIER/2, 0.3, "naive")[1]
assert abs(half_bad/half_good - 1) < 5e-4


def rule_ratio(energy, m_si=M_SI):
    return (barrier_formula(energy, THICK, "naive", m_si)
            / barrier_formula(energy, THICK, "bdd", m_si))


assert abs(rule_ratio(1e-5)/(M_SI/M_OX)**2 - 1) < 1e-3
k_si = np.sqrt(M_SI*E_Z/KIN)
kappa = np.sqrt(M_OX*(BARRIER - E_Z)/KIN)
t_good = barrier_formula(E_Z, THICK, "bdd")
t_bad = barrier_formula(E_Z, THICK, "naive")
kT = const.k*300/const.e
thermal = {rule: quad(lambda x: np.exp(-x)
                      * barrier_formula(x*kT, THICK, rule),
                      1e-10, 35, epsabs=0, epsrel=1e-8, limit=200)[0]
           for rule in ("bdd", "naive")}

print("Thin oxide in silicon, rough inputs; correct = for BenDaniel-Duke")
print(f"masses: Si {M_SI:.2f} m0, oxide {M_OX:.2f} m0")
print(f"barrier {BARRIER:.1f} eV, thickness {THICK:.1f} nm, "
      f"E {E_Z:.2f} eV")
show("hbar^2/(2 m0)", KIN, "eV nm^2", ".5f")
show("k in silicon", k_si, "1/nm")
show("kappa in oxide", kappa, "1/nm")
show("decay length 1/kappa", 1/kappa, "nm")
show("2 kappa d", 2*kappa*THICK, fmt=".3f")
show("rho correct", kappa*M_SI/(k_si*M_OX), fmt=".3f")
show("rho naive", kappa/k_si, fmt=".3f")
show("T correct", t_good, fmt=".3e")
show("T correct, finite elements",
     barrier_elements(E_Z, THICK, "bdd")[1], fmt=".3e")
show("T naive", t_bad, fmt=".3e")
show("T naive / T correct", t_bad/t_good, fmt=".3f")
show("low-energy limit (m_Si/m_ox)^2", (M_SI/M_OX)**2, fmt=".3f")
print(f"oxide flux / outgoing flux: correct {flux_inside['bdd']:.3f}, "
      f"naive {flux_inside['naive']:.3f}")
show("T naive / T correct at E = V/2", half_bad/half_good)
print(f"300 K mean T: correct {thermal['bdd']:.3e}, "
      f"naive {thermal['naive']:.3e}")
show("300 K ratio naive/correct", thermal["naive"]/thermal["bdd"],
     fmt=".3f")

# ---------- rough size of neglected effects and changed inputs ----------


def gain(lowering):
    """Factor in exp(-2 integral kappa dz); lowering(z) in eV."""
    action = quad(lambda z: np.sqrt(M_OX*(BARRIER - E_Z - lowering(z))
                                    / KIN), 0, THICK)[0]
    return np.exp(2*(kappa*THICK - action))


GAP, EPS_OX, EPS_SI, FIELD = 9.0, 2.1, 11.7, 5.0     # eV, -, -, MV/cm
M_T, LATTICE, VALLEY = 0.19, 0.543, 0.85             # m0, nm, -
two_band = np.exp(2*kappa*THICK*(1 - np.sqrt(1 - (BARRIER - E_Z)/GAP)))
contrast = (EPS_SI - EPS_OX)/(EPS_SI + EPS_OX)
coulomb = const.e/(4*np.pi*const.epsilon_0)*1e9      # eV nm
image_sum = sum((-contrast)**n/n for n in range(1, 200))
assert abs(image_sum + np.log(1 + contrast)) < 1e-12
image = -coulomb*image_sum/(EPS_OX*THICK)
thermal_shift = kT*(1 - M_T/M_OX)
valley_k = VALLEY*2*np.pi/LATTICE
valley_energy = KIN*valley_k**2/M_OX

print("Effects and inputs: factor on T from exponent alone; ratio from full T")
show(f"two-band oxide, gap {GAP:.0f} eV", two_band, fmt=".1f")
print(f"least image lowering, at midpoint (eps {EPS_OX:.1f}, {EPS_SI:.1f}) {image:.3f} eV: "
      f"factor {gain(lambda z: image):.2f}")
show(f"oxide field {FIELD:.0f} MV/cm", gain(lambda z: 0.1*FIELD*z),
     fmt=".2f")
show("in-plane motion of kT at 300 K", gain(lambda z: thermal_shift),
     fmt=".3f")
show("oxide thinner by 0.1 nm", np.exp(0.2*kappa), fmt=".2f")
show(f"ratio naive/correct for Si mass {M_T:.2f} m0",
     rule_ratio(E_Z, M_T), fmt=".3f")
print(f"side valleys, k_par {valley_k:.2f} 1/nm: barrier "
      f"+{valley_energy:.1f} eV, factor "
      f"{gain(lambda z: -valley_energy):.1e}")
print("done: every assertion held")
```

Printed output:

```
Single step, units hbar = 1
left mass = 1.0000
right mass = 0.5000
potential step = 0.5000
E=1.0: k1=1.4142 k2=0.7071 v1=1.4142 v2=1.4142
  correct R=0.0000 T=1.0000; smooth-mass R=0.0000
  naive R=0.1111 T=1.7778 R+T=1.8889
  slope left/right, smooth mass = 2.000
E=2.0: k1=2.0000 k2=1.2247 v1=2.0000 v2=2.4495
  correct R=0.0102 T=0.9898; smooth-mass R=0.0102
  naive R=0.0578 T=1.8844 R+T=1.9422
  slope left/right, smooth mass = 2.000
delta term g=2.0, E=1: R=0.3333 R+T=1.0000
complex g=2+1i, E=1: R+T = 1.7704
Half-well, hbar = 1, width 1, inner mass 1.0, outer 0.5, depth 16.0
correct energies = 3.8212, 13.7102
grid energies = 3.8212, 13.7101
naive energies = 3.1924, 12.7714
naive states: ordinary overlap = -0.0716
overlap below 1e-8: correct states; naive states with weight m
Thin oxide in silicon, rough inputs; correct = for BenDaniel-Duke
masses: Si 0.92 m0, oxide 0.50 m0
barrier 3.1 eV, thickness 1.5 nm, E 0.10 eV
hbar^2/(2 m0) = 0.03810 eV nm^2
k in silicon = 1.5539 1/nm
kappa in oxide = 6.2746 1/nm
decay length 1/kappa = 0.1594 nm
2 kappa d = 18.824
rho correct = 7.430
rho naive = 4.038
T correct = 1.869e-09
T correct, finite elements = 1.869e-09
T naive = 5.822e-09
T naive / T correct = 3.115
low-energy limit (m_Si/m_ox)^2 = 3.386
oxide flux / outgoing flux: correct 1.000, naive 1.840
T naive / T correct at E = V/2 = 1.0000
300 K mean T: correct 4.190e-10, naive 1.355e-09
300 K ratio naive/correct = 3.233
Effects and inputs: factor on T from exponent alone; ratio from full T
two-band oxide, gap 9 eV = 31.6
least image lowering, at midpoint (eps 2.1, 11.7) 0.241 eV: factor 2.17
oxide field 5 MV/cm = 3.42
in-plane motion of kT at 300 K = 1.052
oxide thinner by 0.1 nm = 3.51
ratio naive/correct for Si mass 0.19 m0 = 0.167
side valleys, k_par 9.84 1/nm: barrier +7.4 eV, factor 9.4e-08
done: every assertion held
```
